**Biaxial modulus of a coherent cubic (111) film**

A cubic (111) film under equibiaxial in-plane strain e, with a traction-free surface, has in-plane stress M e with M = 6 C44 (C11 + 2 C12)/(C11 + 2 C12 + 4 C44), where C11, C12 and C44 are the cubic elastic constants. The program relaxes the full elastic tensor for 200 random stable crystals and asserts the modulus, the energy density M e², the normal strain and the difference from the (001) modulus. It also strains and relaxes an fcc lattice of springs and asserts that its modulus agrees with the formula, using elastic constants found from separate deformations. A variational calculation of the half-space response to a surface ripple is asserted against the isotropic result (1 − ν)/G, with ν the Poisson ratio and G the shear modulus. For rough silicon-germanium-like constants the output gives M = 217 GPa, against 175 GPa for a (001) film. At a strain of −0.01 the stress is −2.17 GPa, and ripples longer than about 109 nm lower the energy if film and substrate have the same elastic constants, surface stress is neglected, and the surface energy is isotropic and equal to 1 J/m². The program also sizes nonlinear elasticity, heating, surface stress, substrate compliance and the onset of 60-degree dislocations; these sizes rest on rough inputs.

## Verification by program

```python
# Result under test: a coherent cubic (111) film under equibiaxial strain e with
# a free surface has isotropic in-plane stress M*e, where
#   M = 6*C44*K3/(K3 + 4*C44),   K3 = C11 + 2*C12,
# and elastic energy M*e^2 per volume. C11, C12, C44 are the cubic elastic
# constants (C44 multiplies engineering shear strain); tension is positive.
# Units in the example: GPa, nm, and GPa*nm = J/m^2 = N/m.
import numpy as np
from numpy.polynomial import laguerre
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar

I3 = np.eye(3)


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


N111 = unit([1, 1, 1])


def stiffness(c11, c12, c44):
    """Full fourth-rank elastic tensor in the cubic axes."""
    c = c12 * np.einsum('ij,kl->ijkl', I3, I3)
    c += c44 * (np.einsum('ik,jl->ijkl', I3, I3)
                + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def relaxed_film(c, n):
    """Stress and strain for unit in-plane strain and zero surface traction."""
    plane = I3 - np.outer(n, n)
    gamma = np.einsum('ijkl,j,l->ik', c, n, n)
    traction = np.einsum('ijkl,kl,j->i', c, plane, n)
    d = -np.linalg.solve(gamma, traction)
    strain = plane + 0.5 * (np.outer(d, n) + np.outer(n, d))
    return np.einsum('ijkl,kl->ij', c, strain), strain, gamma


def modulus_111(c11, c12, c44):
    k3 = c11 + 2 * c12
    return 6 * c44 * k3 / (k3 + 4 * c44)


# --- Full tensor relaxation against the formulas, random stable crystals ---
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(200):
    k3, diff, c44 = rng.uniform(0.1, 5.0, 3)
    c11, c12 = (k3 + 2 * diff) / 3, (k3 - diff) / 3
    c = stiffness(c11, c12, c44)
    stress, strain, gamma = relaxed_film(c, N111)
    m = modulus_111(c11, c12, c44)
    plane = I3 - np.outer(N111, N111)
    worst = max(worst, np.abs(stress - m * plane).max() / m)
    assert np.allclose(stress, m * plane, rtol=1e-9, atol=1e-10)
    assert np.isclose(0.5 * np.sum(stress * strain), m, rtol=1e-9)
    normal = N111 @ strain @ N111
    assert np.isclose(normal, -2 * (k3 - 2 * c44) / (k3 + 4 * c44),
                      rtol=1e-9, atol=1e-10)
    expected = sorted([(k3 + 4 * c44) / 3] + 2 * [(diff + c44) / 3])
    assert np.allclose(np.linalg.eigvalsh(gamma), expected)
    assert np.isclose(N111 @ gamma @ N111, (k3 + 4 * c44) / 3)
    s001 = relaxed_film(c, unit([0, 0, 1]))[0]
    assert np.isclose(s001[0, 0], diff * k3 / c11)
    gap = k3**2 * (2 * c44 - diff) / (c11 * (k3 + 4 * c44))
    assert np.isclose(m - s001[0, 0], gap, rtol=1e-8, atol=1e-10)

# --- Atomistic test: fcc crystal with first and second neighbour springs ---
bonds, springs = [], []
for i in (-2, -1, 0, 1, 2):
    for j in (-2, -1, 0, 1, 2):
        for k in (-2, -1, 0, 1, 2):
            r2 = i * i + j * j + k * k
            if (i + j + k) % 2 == 0 and r2 in (2, 4):
                bonds.append([i / 2, j / 2, k / 2])
                springs.append(1.0 if r2 == 2 else 0.3)
bonds, springs = np.array(bonds), np.array(springs)
assert len(bonds) == 18
rest = np.linalg.norm(bonds, axis=1)


def lattice_energy(f):
    """Energy per volume; the cubic cell edge is 1 and holds four atoms."""
    stretch = np.linalg.norm(bonds @ f.T, axis=1) - rest
    return 4 * 0.25 * np.sum(springs * stretch**2)


STEP = 1e-3


def curvature(h):
    return sum(lattice_energy(I3 + s * STEP * h) for s in (1, -1)) / (2 * STEP**2)


lat_c11 = 2 * curvature(np.diag([1.0, 0, 0]))
lat_k3 = curvature(I3) / 1.5
lat_c44 = curvature(np.array([[0, 1.0, 0], [1, 0, 0], [0, 0, 0]])) / 2
lat_c12 = (lat_k3 - lat_c11) / 2
plane = I3 - np.outer(N111, N111)
lat_m = 0.0
for sign in (1, -1):
    def film_energy(t, e=sign * STEP):
        return lattice_energy(I3 + e * (plane + np.outer(t, N111))) / e**2
    lat_m += 0.5 * minimize(film_energy, np.array([0.1, -0.2, 0.05])).fun
lat_formula = modulus_111(lat_c11, lat_c12, lat_c44)
assert abs(lat_m / lat_formula - 1) < 1e-4  # finite strain step


# --- Tangential compliance S of a half-space under a sinusoidal traction ---
def ripple_compliance(c, n, x, size=14):
    """Displacement = S*traction/k, from energy minimisation in a Laguerre basis."""
    nodes, weights = laguerre.laggauss(size + 4)
    weights = weights / 2
    poly = laguerre.lagval(nodes, np.eye(size))
    slope = 2 * laguerre.lagval(nodes, laguerre.lagder(np.eye(size))) - poly

    def overlap(p, q):
        return (p * weights) @ q.T

    def block(a, b):
        return np.einsum('ijkl,j,l->ik', c, a, b)

    a = (np.kron(block(x, x), overlap(poly, poly))
         + np.kron(block(n, n), overlap(slope, slope))
         + 1j * np.kron(block(x, n), overlap(poly, slope))
         - 1j * np.kron(block(n, x), overlap(slope, poly)))
    load = np.kron(x, np.ones(size))
    return float(np.real(load @ np.linalg.solve(a, load)))


X110, X112 = unit([1, -1, 0]), unit([1, 1, -2])
iso_g, iso_nu = 65.0, 0.22
iso_c12 = 2 * iso_g * iso_nu / (1 - 2 * iso_nu)
iso_s = ripple_compliance(stiffness(iso_c12 + 2 * iso_g, iso_c12, iso_g), N111, X110)
assert np.isclose(iso_s, (1 - iso_nu) / iso_g, rtol=1e-8)

# --- Worked example: rough values, silicon-germanium on silicon (111) ---
C11, C12, C44 = 160.0, 60.0, 75.0          # GPa
misfit, thickness, lattice = -0.01, 5.0, 0.55  # strain, nm, nm
surface_energy, surface_stress = 1.0, 1.0  # J/m^2, N/m
K3 = C11 + 2 * C12
C = stiffness(C11, C12, C44)
M = modulus_111(C11, C12, C44)
stress, strain, _ = relaxed_film(C, N111)
M_num = X110 @ stress @ X110
assert np.isclose(M, M_num)
ratio = N111 @ strain @ N111
sigma = M * misfit
area_energy = M * misfit**2 * thickness
M001 = relaxed_film(C, unit([0, 0, 1]))[0][0, 0]
s110 = relaxed_film(C, unit([1, 1, 0]))[0]
m110_a = s110[2, 2]
m110_b = X110 @ s110 @ X110
assert abs(m110_a - m110_b) > 1.0

S_a = ripple_compliance(C, N111, X110)
S_b = ripple_compliance(C, N111, X112)
assert np.isclose(S_a, ripple_compliance(C, N111, X110, 18), rtol=1e-6)
assert np.isclose(S_b, ripple_compliance(C, N111, X112, 18), rtol=1e-6)
wave_a = 2 * np.pi * surface_energy / (sigma**2 * S_a)
wave_b = 2 * np.pi * surface_energy / (sigma**2 * S_b)

# --- Neglected effect: nonlinear elasticity, rough third-order constants ---
C111, C112, C123, C144, C155, C456 = -800., -450., -60., 10., -300., -60.


def nonlinear_energy(e, q):
    f = I3 + e * plane + q * np.outer(N111, N111)
    eta = 0.5 * (f.T @ f - I3)
    a, b, d = np.diag(eta)
    p, r, s = 2 * eta[1, 2], 2 * eta[0, 2], 2 * eta[0, 1]
    w = 0.5 * np.einsum('ij,ijkl,kl', eta, C, eta)
    w += C111 / 6 * (a**3 + b**3 + d**3) + C123 * a * b * d + C456 * p * r * s
    w += C112 / 2 * (a * a * (b + d) + b * b * (a + d) + d * d * (a + b))
    w += C144 / 2 * (a * p * p + b * r * r + d * s * s)
    w += C155 / 2 * (p * p * (b + d) + r * r * (a + d) + s * s * (a + b))
    return w


def nominal_stress(e):
    """Force per undeformed area: half the slope of the relaxed energy."""
    def relaxed(x):
        return minimize_scalar(lambda q: nonlinear_energy(x, q), method='bounded',
                               bounds=(-3 * abs(x), 3 * abs(x)),
                               options={'xatol': 1e-10}).fun
    h = 0.01 * abs(e)
    return (relaxed(e + h) - relaxed(e - h)) / (4 * h)


small = 1e-4
limit = (nominal_stress(small) - nominal_stress(-small)) / (2 * small)
assert abs(limit / M - 1) < 1e-4
sigma_nl = nominal_stress(misfit)

# --- Neglected effects: heat, surface stress, substrate, dislocations ---
heating, expansion_gap, softening = 500.0, 1e-6, 1e-4  # K, 1/K, 1/K
thermal_share = heating * expansion_gap / abs(misfit)
soft_share = heating * softening
surface_share = surface_stress / abs(sigma * thickness)

substrate = 0.5e6  # nm
# Unknowns: substrate mid-plane strain and (curvature * substrate thickness).
r = thickness / substrate
matrix = np.array([[1 + r, r / 2], [r / 2, 1 / 12 + r / 4]])
mid, bend = np.linalg.solve(matrix, -misfit * r * np.array([1, 0.5]))
relief = -(mid + bend / 2) / misfit
assert np.isclose(relief, 4 * r, rtol=1e-3)

G = (C11 - C12 + 3 * C44) / 5
nu = (K3 - 2 * G) / (2 * (K3 + G))
burgers = lattice / 2 * np.array([0, 1, 1])  # glides on the inclined (11-1) plane
assert np.isclose(burgers @ np.array([1, 1, -1]), 0)
b = np.linalg.norm(burgers)
b_plane = abs(burgers @ X112)
cos2 = (burgers @ X110 / b)**2
assert np.isclose(cos2, 0.25)
line = G * b**2 * (1 - nu * cos2) / (4 * np.pi * (1 - nu))
h_crit = brentq(lambda h: abs(sigma) * h * b_plane - line * (np.log(h / b) + 1),
                b, 1e4)
assert thickness < h_crit

print(f"Random crystals, largest relative stress error: {worst:.1e}")
print(f"Spring lattice C11, C12, C44: {lat_c11:.4f}, {lat_c12:.4f}, {lat_c44:.4f} (spring/edge)")
print(f"Spring lattice M, relaxed atoms: {lat_m:.5f} (spring/edge)")
print(f"Spring lattice M, formula: {lat_formula:.5f} (spring/edge)")
print(f"Input C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Input in-plane strain: {misfit:.3f}")
print(f"Input film thickness: {thickness:.1f} nm")
print(f"K3 = C11+2C12: {K3:.0f} GPa")
print(f"K3+4C44: {K3 + 4 * C44:.0f} GPa")
print(f"Anisotropy 2C44/(C11-C12): {2 * C44 / (C11 - C12):.2f}")
print(f"M(111), formula: {M:.2f} GPa")
print(f"M(111), full tensor: {M_num:.2f} GPa")
print(f"Normal strain / in-plane strain: {ratio:.4f}")
print(f"Normal strain: {ratio * misfit:.5f}")
print(f"In-plane stress: {sigma:.3f} GPa")
print(f"Elastic energy per area: {area_energy:.4f} J/m^2")
print(f"The same energy: {area_energy * 1e-18 / constants.e:.3f} eV/nm^2")
print(f"M(001): {M001:.2f} GPa")
print(f"M(111)/M(001): {M / M001:.3f}")
print(f"(110) film, stress/strain along [001]: {m110_a:.2f} GPa")
print(f"(110) film, stress/strain along [1-10]: {m110_b:.2f} GPa")
print(f"Input surface energy: {surface_energy:.1f} J/m^2")
print(f"Ripple compliance S along [1-10]: {S_a:.5f} 1/GPa")
print(f"Ripple compliance S along [11-2]: {S_b:.5f} 1/GPa")
print(f"Limiting ripple wavelength along [1-10]: {wave_a:.1f} nm")
print(f"Limiting ripple wavelength along [11-2]: {wave_b:.1f} nm")
print(f"Input C111, C112, C123: {C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"Input C144, C155, C456: {C144:.0f}, {C155:.0f}, {C456:.0f} GPa")
print(f"Nonlinear nominal stress: {sigma_nl:.3f} GPa")
print(f"Nonlinear change of stress: {100 * (sigma_nl / sigma - 1):.1f} %")
print(f"Input heating above room temperature: {heating:.0f} K")
print(f"Input thermal expansion difference: {expansion_gap:.0e} 1/K")
print(f"Input fractional softening: {softening:.0e} 1/K")
print(f"Thermal mismatch / misfit strain: {100 * thermal_share:.1f} %")
print(f"Softening of M at growth: {100 * soft_share:.1f} %")
print(f"Input surface stress: {surface_stress:.1f} N/m")
print(f"Surface stress / film force per width: {100 * surface_share:.1f} %")
print(f"Input substrate thickness: {substrate * 1e-6:.1f} mm")
print(f"Strain relieved by substrate: {100 * relief:.4f} %")
print(f"Input lattice parameter: {lattice:.2f} nm")
print(f"Isotropic average shear modulus: {G:.1f} GPa")
print(f"Isotropic average Poisson ratio: {nu:.3f}")
print(f"Burgers vector length: {b:.3f} nm")
print(f"Its misfit-relieving part: {b_plane:.3f} nm")
print(f"Dislocation line energy prefactor: {line:.3f} nN")
print(f"Critical thickness, 60-degree glide: {h_crit:.1f} nm")
print("all assertions hold")
```

Output:

```
Random crystals, largest relative stress error: 4.0e-15
Spring lattice C11, C12, C44: 3.2000, 1.0000, 1.0000 (spring/edge)
Spring lattice M, relaxed atoms: 3.39130 (spring/edge)
Spring lattice M, formula: 3.39130 (spring/edge)
Input C11, C12, C44: 160, 60, 75 GPa
Input in-plane strain: -0.010
Input film thickness: 5.0 nm
K3 = C11+2C12: 280 GPa
K3+4C44: 580 GPa
Anisotropy 2C44/(C11-C12): 1.50
M(111), formula: 217.24 GPa
M(111), full tensor: 217.24 GPa
Normal strain / in-plane strain: -0.4483
Normal strain: 0.00448
In-plane stress: -2.172 GPa
Elastic energy per area: 0.1086 J/m^2
The same energy: 0.678 eV/nm^2
M(001): 175.00 GPa
M(111)/M(001): 1.241
(110) film, stress/strain along [001]: 189.19 GPa
(110) film, stress/strain along [1-10]: 227.03 GPa
Input surface energy: 1.0 J/m^2
Ripple compliance S along [1-10]: 0.01220 1/GPa
Ripple compliance S along [11-2]: 0.01221 1/GPa
Limiting ripple wavelength along [1-10]: 109.1 nm
Limiting ripple wavelength along [11-2]: 109.1 nm
Input C111, C112, C123: -800, -450, -60 GPa
Input C144, C155, C456: 10, -300, -60 GPa
Nonlinear nominal stress: -2.231 GPa
Nonlinear change of stress: 2.7 %
Input heating above room temperature: 500 K
Input thermal expansion difference: 1e-06 1/K
Input fractional softening: 1e-04 1/K
Thermal mismatch / misfit strain: 5.0 %
Softening of M at growth: 5.0 %
Input surface stress: 1.0 N/m
Surface stress / film force per width: 9.2 %
Input substrate thickness: 0.5 mm
Strain relieved by substrate: 0.0040 %
Input lattice parameter: 0.55 nm
Isotropic average shear modulus: 65.0 GPa
Isotropic average Poisson ratio: 0.217
Burgers vector length: 0.389 nm
Its misfit-relieving part: 0.112 nm
Dislocation line energy prefactor: 0.945 nN
Critical thickness, 60-degree glide: 18.9 nm
all assertions hold
```
